# Hedin's Equations from the Total Classical Potential, and GW: a program that tests the result

```python
"""Hedin's equations and GW, tested on two-site models with two electrons.

Result under test (imaginary frequency, zero temperature):
  Sigma = -int db/2pi G Gamma W,  P = int dw/2pi G Gamma G (spin summed),
  W = v + v P W,  Gamma = -d(G^-1)/dV = 1 + (dSigma/dG) G Gamma G,
and GW follows from Gamma = 1.
G: Green function of one spin; v: interaction; V: external plus Hartree
potential; W: screened interaction; P: polarization; Gamma: vertex;
Sigma: self-energy without the Hartree part.  The energy unit is the hopping t.
"""
from itertools import permutations
import numpy as np
from scipy.optimize import brentq

# Symmetric quadrature on the whole frequency axis, weights include 1/(2 pi)
x, wx = np.polynomial.legendre.leggauss(120)
half = 2 * (1 + x) / (1 - x)
half_weight = wx * 4 / (1 - x) ** 2 / (2 * np.pi)
freqs = np.concatenate([half, -half])
weights = np.concatenate([half_weight, half_weight])
I2 = np.eye(2)


def annihilator(mode):
    """Fermion annihilation operator for one of four modes."""
    lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    op = np.eye(1)
    for m in range(4):
        op = np.kron(op, parity if m < mode else lower if m == mode else I2)
    return op


C = [[annihilator(2 * site + spin) for spin in range(2)] for site in range(2)]
DENS = [sum(c.T @ c for c in C[site]) for site in range(2)]
NUMBER = np.diag(DENS[0] + DENS[1])


class Dimer:
    """Exact two-electron ground state and its correlation functions."""

    def __init__(self, levels, U, V=0.0, mu=None):
        self.v = np.array([[U, V], [V, U]], float)
        self.h = np.array([[levels[0], -1.], [-1., levels[1]]])
        H = np.zeros((16, 16))
        for i in range(2):
            H -= 0.5 * U * DENS[i]
            for j in range(2):
                H += 0.5 * self.v[i, j] * DENS[i] @ DENS[j]
                for s in range(2):
                    H += self.h[i, j] * C[i][s].T @ C[j][s]
        if mu is None:
            low = {}
            for n in (1, 3):
                idx = np.where(np.abs(NUMBER - n) < 0.1)[0]
                low[n] = np.linalg.eigvalsh(H[np.ix_(idx, idx)])[0]
            mu = (low[3] - low[1]) / 2
        self.mu = mu
        E, S = np.linalg.eigh(H - mu * np.diag(NUMBER))
        self.E = E - E[0]
        assert self.E[1] > 1e-6 and abs(S[:, 0] ** 2 @ NUMBER - 2) < 1e-9
        c = np.array([S.T @ C[i][0] @ S for i in range(2)])
        dn = np.array([S.T @ DENS[i] @ S for i in range(2)])
        self.n = dn[:, 0, 0].copy()
        dn = dn - self.n[:, None, None] * np.eye(16)
        dn[:, 0, 0] = 0.0
        self.ops = {"c": c, "d": c.transpose(0, 2, 1), "n": dn}

    def G(self, w):
        add, rem = self.ops["c"][:, 0, :], self.ops["c"][:, :, 0]
        return (add / (1j * w - self.E)) @ add.T + (rem / (1j * w + self.E)) @ rem.T

    def chi(self, b):
        """Density response dn/dphi."""
        d, e = self.ops["n"][:, 0, 1:], self.E[1:]
        return -(d * (2 * e / (e ** 2 + b ** 2))) @ d.T

    def W(self, b):
        return self.v + self.v @ self.chi(b) @ self.v

    def dG_dphi(self, w, b):
        """Three-operator function <T c c^dagger delta-n>, all time orders."""
        f = {"c": w - b, "d": -w, "n": b}
        total = 0
        for p in permutations("cdn"):
            sign = 1 if p.index("c") < p.index("d") else -1
            left = self.ops[p[0]][:, 0, :] / (self.E - 1j * f[p[0]])
            right = self.ops[p[2]][:, :, 0] / (self.E + 1j * f[p[2]])
            total = total + sign * np.einsum(
                f"{p[0]}m,{p[1]}mk,{p[2]}k->cdn", left, self.ops[p[1]], right)
        return total

    def vertex(self, w, b):
        dG_dV = self.dG_dphi(w, b) @ np.linalg.inv(I2 + self.v @ self.chi(b))
        return np.einsum("ac,cdl,de->ael", np.linalg.inv(self.G(w - b)),
                         dG_dV, np.linalg.inv(self.G(w)))

    def sigma_dyson(self, w):
        hartree = np.diag(self.v @ self.n)
        return (1j * w + self.mu) * I2 - self.h - hartree - np.linalg.inv(self.G(w))

    def sigma_hedin(self, w):
        # Operator order at equal times adds -v_ii/2 to the symmetric integral
        out = -0.5 * np.diag(np.diag(self.v)).astype(complex)
        for b, weight in zip(freqs, weights):
            out -= weight * np.einsum("ia,ajl,li->ij", self.G(w - b),
                                      self.vertex(w, b), self.W(b))
        return out

    def polarization_loop(self, b):
        out = np.zeros((2, 2), complex)
        for a, weight in zip(freqs, weights):
            out += 2 * weight * np.einsum("ia,acl,ci->il", self.G(a),
                                          self.vertex(a + b, b), self.G(a + b))
        return out


w0 = 0.7
# ---- Exact equations on a dimer without symmetry -------------------------
levels = np.array([0.0, 0.8])
generic = Dimer(levels, 3.0, 0.7)
step = 1e-4
dG = np.zeros((2, 2, 2), complex)
dGinv = np.zeros((2, 2, 2), complex)
dV = np.zeros((2, 2))
for k in range(2):
    plus = Dimer(levels + step * I2[k], 3.0, 0.7, generic.mu)
    minus = Dimer(levels - step * I2[k], 3.0, 0.7, generic.mu)
    dG[:, :, k] = (plus.G(w0) - minus.G(w0)) / (2 * step)
    dGinv[:, :, k] = (np.linalg.inv(plus.G(w0)) - np.linalg.inv(minus.G(w0))) / (2 * step)
    dV[:, k] = I2[k] + generic.v @ (plus.n - minus.n) / (2 * step)
err_response = np.abs(dG - generic.dG_dphi(w0, 1e-7)).max()
err_vertex = np.abs(-dGinv @ np.linalg.inv(dV) - generic.vertex(w0, 1e-7)).max()
assert err_response < 1e-5 and err_vertex < 1e-5

err_sigma = max(np.abs(generic.sigma_hedin(w) - generic.sigma_dyson(w)).max()
                for w in (w0, 2.1))
assert err_sigma < 1e-6
b0 = 0.9
P_loop = generic.polarization_loop(b0)
W_loop = np.linalg.solve(I2 - generic.v @ P_loop, generic.v)
err_W = np.abs(W_loop - generic.W(b0)).max()
assert err_W < 1e-6

# ---- Integral equation for the vertex, with Sigma = exchange -------------
vx = np.array([[1.0, 0.4], [0.4, 1.0]])


def exchange_solution(V):
    """Self-consistent one-particle Hamiltonian and exchange at fixed V."""
    base = np.array([[V[0], -1.], [-1., V[1]]])
    rho = 0.5 * I2
    for _ in range(400):
        orb = np.linalg.eigh(base - vx * rho)[1][:, 0]
        rho = np.outer(orb, orb)
    return base - vx * rho, -vx * rho


hx = exchange_solution(levels)[0]
hx_mid = hx - np.linalg.eigvalsh(hx).mean() * I2
Gx = np.linalg.inv(1j * freqs[:, None, None] * I2 - hx_mid)
loop = np.einsum("wik,wlj,w->ijkl", Gx, Gx, weights).reshape(4, 4)
source = np.array([np.diag(I2[k]).reshape(4) for k in range(2)]).T
gamma_eq = np.linalg.solve(np.eye(4) + vx.reshape(4, 1) * loop, source)
gamma_fd = np.array([
    (np.diag(I2[k]) + (exchange_solution(levels + step * I2[k])[1]
     - exchange_solution(levels - step * I2[k])[1]) / (2 * step)).reshape(4)
    for k in range(2)]).T
err_bse = np.abs(gamma_eq - gamma_fd).max()
assert err_bse < 1e-5

# ---- GW for the symmetric Hubbard dimer ----------------------------------
SIGNS = np.array([[1., -1.], [-1., 1.]])


def G_hf(w):
    """Restricted Hartree-Fock G, energies measured from U/2."""
    hop = np.array([[0., -1.], [-1., 0.]])
    return np.linalg.inv(1j * np.asarray(w)[..., None, None] * I2 - hop)


def P_rpa(b):
    return -2 * SIGNS / (b ** 2 + 4)


for b in (0.0, 1.3):
    bubble = 2 * np.einsum("wij,wji,w->ij", G_hf(freqs), G_hf(freqs + b), weights)
    assert np.abs(bubble - P_rpa(b)).max() < 1e-7


def sigma_gw_quadrature(w, U):
    W = np.array([np.linalg.solve(I2 - U * P_rpa(b), U * I2) for b in freqs])
    return -np.einsum("bij,bji,b->ij", G_hf(w - freqs), W, weights) - 0.5 * U * I2


def gw_parameters(U):
    plasmon = np.sqrt(4 + 4 * U)
    return plasmon, U ** 2 / plasmon


def gw_correlation(z, U):
    plasmon, strength = gw_parameters(U)
    return strength / (z - 1 - plasmon)


def gw_hole(U):
    plasmon, strength = gw_parameters(U)
    pole = brentq(lambda e: e + 1 - gw_correlation(e, U), -50, -1, xtol=1e-13)
    closed = plasmon / 2 - np.sqrt((1 + plasmon / 2) ** 2 + strength)
    assert abs(pole - closed) < 1e-10
    return pole, 1 / (1 + strength / (pole - 1 - plasmon) ** 2)


def exact_hole(model):
    amp = model.ops["c"][:, :, 0].sum(axis=0) / np.sqrt(2)
    weight = amp @ amp
    pole = -(amp ** 2 @ model.E) / weight
    return pole, weight


def bonding(matrix):
    return matrix.sum() / 2


U = 3.0
dimer = Dimer([0.0, 0.0], U)
plasmon, strength = gw_parameters(U)
s_dyson = bonding(dimer.sigma_dyson(w0))
s_hedin = bonding(dimer.sigma_hedin(w0))
s_gw = bonding(sigma_gw_quadrature(w0, U))
assert abs(s_hedin - s_dyson) < 1e-6
assert abs(s_dyson - (-U / 2 + U ** 2 / 4 / (1j * w0 - 3))) < 1e-9
assert abs(s_gw - (-U / 2 + gw_correlation(1j * w0, U))) < 1e-7

# Weak coupling: with v spin-independent and G the same for both spins, the
# GW correlation part of this dimer tends to twice the exact one
ratios = {}
for u in (0.1, 0.01):
    weak = Dimer([0.0, 0.0], u)
    exact_c = bonding(weak.sigma_dyson(w0)) + u / 2
    ratios[u] = abs(gw_correlation(1j * w0, u) / exact_c)
    assert abs(ratios[u] - 2) < 2 * u

x_exact, z_exact = exact_hole(dimer)
x_gw, z_gw = gw_hole(U)
assert abs(x_exact - (1 - np.sqrt(4 + U ** 2 / 4))) < 1e-9
W_exact = dimer.W(0.0)
W_gw = np.linalg.solve(I2 - U * P_rpa(0.0), U * I2)
gamma = dimer.vertex(w0, 1e-7)


def show(z):
    return f"{z.real:.5f} {z.imag:+.5f}i"


print("GENERIC DIMER: levels 0 and 0.8 t, U = 3 t, intersite V = 0.7 t")
print(f"site occupations: {generic.n[0]:.5f}, {generic.n[1]:.5f}")
print(f"largest error, dG/dphi vs finite difference: {err_response:.1e} /t^2")
print(f"largest error, vertex vs finite difference: {err_vertex:.1e}")
print(f"largest error, Sigma Hedin vs Dyson: {err_sigma:.1e} t")
print(f"largest error, W from loop vs response: {err_W:.1e} t")
print("EXCHANGE-ONLY VERTEX: v on-site 1 t, intersite 0.4 t")
print(f"Gamma(11;1) = {gamma_eq[0, 0]:.5f}, Gamma(12;1) = {gamma_eq[1, 0]:.5f}")
print(f"largest error vs finite difference: {err_bse:.1e}")
print(f"SYMMETRIC HUBBARD DIMER: U = {U:.1f} t, energies from U/2")
print(f"GW plasmon energy: {plasmon:.5f} t")
print(f"GW pole strength t U^2/plasmon: {strength:.5f} t^2")
print(f"static W on-site, exact: {W_exact[0, 0]:.5f} t")
print(f"static W on-site, GW: {W_gw[0, 0]:.5f} t")
print(f"static W intersite, exact: {W_exact[0, 1]:.5f} t")
print(f"static W intersite, GW: {W_gw[0, 1]:.5f} t")
print(f"imaginary frequency used below: {w0:.1f} t")
print(f"exact static vertex Gamma(11;1): {show(gamma[0, 0, 0])}")
print(f"exact static vertex Gamma(11;2): {show(gamma[0, 0, 1])}")
print(f"bonding Sigma, Dyson: {show(s_dyson)} t")
print(f"bonding Sigma, Hedin with vertex: {show(s_hedin)} t")
print(f"bonding Sigma, GW: {show(s_gw)} t")
print("removal energy, Hartree-Fock: "
      f"{np.linalg.eigvalsh(np.array([[0., -1.], [-1., 0.]]))[0]:.5f} t")
print(f"removal energy, exact: {x_exact:.5f} t, weight {z_exact:.5f}")
print(f"removal energy, GW: {x_gw:.5f} t, weight {z_gw:.5f}")
for u in (1.0, 3.0, 6.0):
    exact_gap = -2 * exact_hole(Dimer([0.0, 0.0], u))[0]
    print(f"gap at U = {u:.0f} t: exact {exact_gap:.5f} t, GW {-2 * gw_hole(u)[0]:.5f} t")
for u, ratio in ratios.items():
    print(f"|Sigma_c GW / Sigma_c exact| at U = {u} t: {ratio:.5f}")
print("every check passed")
```

Running it gives:

```
GENERIC DIMER: levels 0 and 0.8 t, U = 3 t, intersite V = 0.7 t
site occupations: 1.11983, 0.88017
largest error, dG/dphi vs finite difference: 9.2e-09 /t^2
largest error, vertex vs finite difference: 3.6e-08
largest error, Sigma Hedin vs Dyson: 5.0e-15 t
largest error, W from loop vs response: 4.0e-15 t
EXCHANGE-ONLY VERTEX: v on-site 1 t, intersite 0.4 t
Gamma(11;1) = 1.21298-0.00000j, Gamma(12;1) = -0.04628-0.00000j
largest error vs finite difference: 2.7e-10
SYMMETRIC HUBBARD DIMER: U = 3.0 t, energies from U/2
GW plasmon energy: 4.00000 t
GW pole strength t U^2/plasmon: 2.25000 t^2
static W on-site, exact: 2.10000 t
static W on-site, GW: 1.87500 t
static W intersite, exact: 0.90000 t
static W intersite, GW: 1.12500 t
imaginary frequency used below: 0.7 t
exact static vertex Gamma(11;1): 0.85894 +0.00000i
exact static vertex Gamma(11;2): 0.35367 -0.00000i
bonding Sigma, Dyson: -2.21128 -0.16596i t
bonding Sigma, Hedin with vertex: -2.21128 -0.16596i t
bonding Sigma, GW: -1.94135 -0.06179i t
removal energy, Hartree-Fock: -1.00000 t
removal energy, exact: -1.50000 t, weight 0.90000
removal energy, GW: -1.35410 t, weight 0.94721
gap at U = 1 t: exact 2.12311 t, GW 2.14429 t
gap at U = 3 t: exact 3.00000 t, GW 2.70820 t
gap at U = 6 t: exact 5.21110 t, GW 3.67396 t
|Sigma_c GW / Sigma_c exact| at U = 0.1 t: 1.84980
|Sigma_c GW / Sigma_c exact| at U = 0.01 t: 1.98382
every check passed
```
